**Remote-donor potential variance: closed form, simulation and InSb example**

The program examines $W^2=W_0^2F(2q_sd)$, with $F(x)=(1+x)e^xE_1(x)-1$ and $W_0=(e^2/2\varepsilon)\sqrt{N_d/2\pi}$, for random donors of sheet density $N_d$ at distance $d$ from a two-dimensional electron gas. Here $q_s=e^2D/2\varepsilon$, $D=dn/d\mu$, $\varepsilon$ is the permittivity and $E_1$ is the exponential integral. It asserts that the screened potential agrees with a finite-difference Poisson solution for an open medium, a free surface and a metal gate, and that a sum over electron states reproduces the static response below and above $2k_F$. It also asserts the closed form and its two limits against direct quadrature or limiting expressions. A Monte Carlo sum over 10,000 random donor arrangements gives variances within about 3% of theory, for bare and screened potentials and for a fixed donor number; the asserted tolerance is 7%. For the InSb example the screened $W$ is 3.12 meV, while the unscreened value, with a sharp lower cutoff at wavevector $2\pi/L$ for sample size $L$, grows from 12.9 meV at 1 µm to 40.6 meV at 1 mm. The program also recomputes $W$ under changed assumptions; with electron screening kept, the largest change comes from donor correlation, which lowers $W$ to 0.37 meV for the chosen model structure factor.

## Verification by program

```python
# RESULT UNDER TEST
# Random donors (sheet density N_d) at distance d from a 2D electron gas give
# a potential energy in the gas with variance
#   unscreened, wavevectors above q0:  W^2 = W0^2 * E1(2 q0 d)   (log divergence)
#   linearly screened:                 W^2 = W0^2 * F(2 q_s d)   (finite)
#   W0 = (e^2/2 eps) sqrt(N_d/2 pi),   F(x) = (1+x) exp(x) E1(x) - 1
#   q_s = e^2 D/(2 eps),  D = dn/dmu (density of states),  E1 = exponential integral
# Internal units: meV, nm. Sheet densities: 1e11 cm^-2 = 1e-3 nm^-2.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import exp1, j0, expit, ellipkm1


def shape(x):
    return (1 + x) * np.exp(x) * exp1(x) - 1


# ---------- example parameters: rough typical values for an InSb well ----------
edge_mass, gap, eps_rel = 0.014, 235.0, 17.0
well, spacer, surface = 20.0, 20.0, 50.0      # surface: distance from well centre
n_el, n_don = 3e-3, 5e-3
dist = spacer + well / 2
coulomb = const.e / const.epsilon_0 * 1e12 / eps_rel          # e^2/eps, meV nm
kinetic = const.hbar**2 / (2 * const.m_e * edge_mass) / const.e * 1e21
k_boltz = const.k / const.e * 1e3


def kane_energy(k_squared):
    return gap / 2 * (np.sqrt(1 + 4 * kinetic * k_squared / gap) - 1)


def kane_dos(energy):
    return (1 + 2 * energy / gap) / (2 * np.pi * kinetic)


k_conf2 = (np.pi / well)**2
k_fermi = np.sqrt(2 * np.pi * n_el)
subbands = [kane_energy(j * j * k_conf2) for j in (1, 2, 3)]
e_top = kane_energy(k_conf2 + k_fermi**2)
e_fermi = e_top - subbands[0]
dos = kane_dos(e_top)
dn = 1e-6
slope = (kane_energy(k_conf2 + 2*np.pi*(n_el + dn))
         - kane_energy(k_conf2 + 2*np.pi*(n_el - dn))) / (2 * dn)
assert abs(dos * slope - 1) < 1e-5            # D really is dn/dE_F
assert e_top < subbands[1]                    # one occupied subband
q_s = coulomb * dos / 2
x_ex = 2 * q_s * dist
w0 = coulomb / 2 * np.sqrt(n_don / (2 * np.pi))


def rms_from_dos(density_of_states, distance=dist):
    return w0 * np.sqrt(shape(coulomb * density_of_states * distance))


w_screened = rms_from_dos(dos)
w_bound = np.sqrt(n_don / (8 * np.pi)) / (dos * dist)
assert w_screened < w_bound

# ---------- donor potential: wavevector form against 1/distance ----------
for r in (0.0, 0.7, 3.0):
    val = quad(lambda q: np.exp(-q) * j0(q * r), 0, 45, limit=400)[0]
    assert abs(val - 1 / np.sqrt(1 + r * r)) < 1e-8


# ---------- Poisson equation with induced sheet charge, solved on a grid -------
def poisson_on_grid(q, density_of_states, eps_above):
    # eps_above: permittivity beyond the surface, relative to the semiconductor
    half, h = 4000, 0.1
    mid = (np.arange(-half, half + 2) - 0.5) * h
    eps = np.where(mid > surface, eps_above, 1.0)
    bands = np.zeros((3, 2 * half + 1))
    bands[1] = -(eps[1:] + eps[:-1]) * (1 / h + q * q * h / 2)
    bands[0, 1:] = eps[1:-1] / h
    bands[2, :-1] = eps[1:-1] / h
    bands[1, half] -= coulomb * density_of_states
    source = np.zeros(2 * half + 1)
    source[half + int(round(dist / h))] = -coulomb
    return solve_banded((1, 1), bands, source)[half]


def spectrum(q, screening, image=0.0):
    # image: relative image charge at the surface (-1 metal, 0 none)
    num = np.exp(-q * dist) + image * np.exp(-q * (2 * surface - dist))
    return coulomb / 2 * num / (q + screening * (1 + image * np.exp(-2*q*surface)))


for eps_above in (1.0, 1 / eps_rel, 1e9):
    image = (1 - eps_above) / (1 + eps_above)
    for density_of_states in (0.0, dos):
        for q in (0.03, 0.08):
            grid = poisson_on_grid(q, density_of_states, eps_above)
            formula = spectrum(q, coulomb * density_of_states / 2, image)
            assert abs(grid / formula - 1) < 3e-4


# ---------- static response summed over electron states ----------
def static_response(energy_of_k2, mu, kt, q, k_f):
    h = 0.02 * k_f
    kx = np.arange(-(q / 2 + 1.8 * k_f), q / 2 + 1.8 * k_f, h)[:, None]
    ky = np.arange(-1.8 * k_f, 1.8 * k_f, h)[None, :]
    e1 = energy_of_k2((kx - q / 2)**2 + ky**2)
    e2 = energy_of_k2((kx + q / 2)**2 + ky**2)
    f1, f2 = expit((mu - e1) / kt), expit((mu - e2) / kt)
    near = np.abs(e2 - e1) < 1e-6 * kt
    ratio = np.where(near, f1 * (1 - f1) / kt, (f1 - f2) / np.where(near, 1, e2 - e1))
    return 2 * ratio.sum() * h * h / (2 * np.pi)**2


for q in (0.3, 1.0, 1.5):                     # plateau below 2 k_F
    chi = static_response(lambda k2: k2, 1.0, 0.05, q, 1.0)
    assert abs(chi * 2 * np.pi - 1) < 1e-3
chi = static_response(lambda k2: k2, 1.0, 0.05, 3.0, 1.0)
assert abs(chi * 2 * np.pi - (1 - np.sqrt(1 - 4 / 9))) < 3e-3
kane_plane = lambda k2: kane_energy(k2 + k_conf2)
chi_0 = static_response(kane_plane, e_top, e_fermi / 20, 0.0, k_fermi)
chi_d = static_response(kane_plane, e_top, e_fermi / 20, 1 / dist, k_fermi)
assert abs(chi_0 / dos - 1) < 0.02 and abs(chi_d / chi_0 - 1) < 0.02

# ---------- closed form and limits against direct quadrature ----------
for x in (0.01, 0.3, x_ex, 12.0, 50.0):
    val = quad(lambda t: t * np.exp(-t) / (t + x)**2, 0, 1)[0]
    val += quad(lambda t: t * np.exp(-t) / (t + x)**2, 1, np.inf)[0]
    assert abs(shape(x) / val - 1) < 1e-7
    assert val < 1 / x**2
assert abs(shape(50.0) * 2500 / (1 - 4 / 50) - 1) < 0.01
assert abs(shape(1e-4) - (-np.log(1e-4) - np.euler_gamma - 1)) < 3e-3
assert abs(shape(1e-4) - exp1(np.e * 1e-4)) < 3e-3    # cutoff at e * q_s

# ---------- random donors: Monte Carlo, units d = 1, e^2/(4 pi eps) = 1 --------
rng = np.random.default_rng(5)
radius, inner, mean_number, samples = 40.0, 10.0, 1500, 10000
density = mean_number / (np.pi * radius**2)
s_mc = x_ex / 2
node, weight = np.polynomial.legendre.leggauss(1500)
q_mc, wq_mc = 17.5 * (node + 1), 17.5 * weight
r_tab = np.linspace(0, radius, 1601)
v_tab = j0(np.outer(r_tab, q_mc)) @ (wq_mc * q_mc / (q_mc + s_mc) * np.exp(-q_mc))
sums = np.empty((samples, 4))
for i in range(samples):
    r = radius * np.sqrt(rng.random(rng.poisson(mean_number)))
    bare = 1 / np.sqrt(1 + r * r)
    r_fix = radius * np.sqrt(rng.random(mean_number))
    sums[i] = (bare[r < inner].sum(), bare.sum(),
               (1 / np.sqrt(1 + r_fix**2)).sum(), np.interp(r, r_tab, v_tab).sum())
mc_var = sums.var(axis=0)
log_in = np.pi * density * np.log(1 + inner**2)
log_out = np.pi * density * np.log(1 + radius**2)
fixed = log_out - 4*np.pi*density * (np.sqrt(1 + radius**2) - 1)**2 / radius**2
theory_var = np.array([log_in, log_out, fixed, 2 * np.pi * density * shape(x_ex)])
# sampling error of each variance is about 2 percent
assert np.all(np.abs(mc_var / theory_var - 1) < 0.07)

# ---------- growth with sample size: lowest wavevector 2 pi / L ----------
size_rows = []
for length in (1e3, 1e4, 1e5, 1e6):
    t0 = 4 * np.pi * dist / length
    bare = quad(lambda y: np.exp(-np.exp(y)), np.log(t0), 5, limit=200)[0]
    assert abs(bare / exp1(t0) - 1) < 1e-7
    scr = quad(lambda t: t * np.exp(-t) / (t + x_ex)**2, t0, 60, limit=200)[0]
    size_rows.append((length / 1e3, w0 * np.sqrt(bare), w0 * np.sqrt(scr)))
per_decade = (size_rows[3][1]**2 - size_rows[2][1]**2) / w0**2
assert abs(per_decade / np.log(10) - 1) < 0.01
assert abs(size_rows[3][2] / w_screened - 1) < 1e-5

# ---------- W under changed assumptions ----------
node, weight = np.polynomial.legendre.leggauss(400)
u = (node + 1) / 2
q_ar, wq_ar = u**2, weight * u                # q from 0 to 1 per nm


def rms_from_spectrum(v, structure=1.0):
    return np.sqrt(n_don / (2*np.pi) * np.sum(wq_ar * q_ar * v**2 * structure))


assert abs(rms_from_spectrum(spectrum(q_ar, q_s)) / w_screened - 1) < 1e-8


def thick_well(points):
    z = ((np.arange(points) + 0.5) / points - 0.5) * well
    prob = np.cos(np.pi * z / well)**2
    prob /= prob.sum()
    gap_z = np.abs(z[:, None] - z[None, :])
    donor = np.array([prob @ np.exp(q * z) for q in q_ar])
    mutual = np.array([prob @ np.exp(-q * gap_z) @ prob for q in q_ar])
    return rms_from_spectrum(coulomb / 2 * np.exp(-q_ar * dist) * donor
                             / (q_ar + q_s * mutual))


w_thick, w_thick_coarse = thick_well(200), thick_well(100)
assert abs(w_thick / w_thick_coarse - 1) < 1e-3

w_edge = rms_from_dos(kane_dos(0.0))

e_grid = np.linspace(0, 1000, 100001)


def thermal_dos(temperature):
    kt = k_boltz * temperature

    def density_at(mu):
        return sum(trapezoid(kane_dos(b + e_grid) * expit((mu - b - e_grid) / kt),
                             e_grid) for b in subbands)
    mu = brentq(lambda m: density_at(m) - n_el, -300, 400)
    total = 0.0
    for b in subbands:
        f = expit((mu - b - e_grid) / kt)
        total += trapezoid(kane_dos(b + e_grid) * f * (1 - f) / kt, e_grid)
    return total


assert abs(thermal_dos(4.2) / dos - 1) < 0.01
dos_77, dos_300 = thermal_dos(77.0), thermal_dos(300.0)


def exchange_energy(n):                       # exchange part of mu
    k = np.sqrt(2 * np.pi * n)
    val = quad(lambda p: 4*p / (k + p) * ellipkm1(((k - p) / (k + p))**2),
               0, k, limit=200)[0]
    return -coulomb / 2 * val / (4 * np.pi**2)


dn = 0.01 * n_el
x_slope = dos * (exchange_energy(n_el + dn) - exchange_energy(n_el - dn)) / (2*dn)
exchange = q_s / (np.pi * k_fermi)
assert abs(-x_slope / exchange - 1) < 1e-3
w_exchange = rms_from_dos(dos / (1 - exchange))

plateau = 1 - np.sqrt(np.maximum(0, 1 - (2 * k_fermi / q_ar)**2))
plateau = np.where(q_ar > 2 * k_fermi, plateau, 1.0)
tail_shift = rms_from_spectrum(spectrum(q_ar, q_s * plateau)) / w_screened - 1
assert abs(tail_shift) < 1e-3

z = ((np.arange(2000) + 0.5) / 2000 - 0.5) * well
z12 = np.mean(2 * np.cos(np.pi*z/well) * z * np.sin(2*np.pi*z/well))
field = coulomb * n_el                        # in the spacer, meV/nm
shift = 2 * (field / 2) * z12**2 / (subbands[1] - subbands[0])
w_shift = rms_from_dos(dos, dist - shift)

image_air = (eps_rel - 1) / (eps_rel + 1)
w_air = rms_from_spectrum(spectrum(q_ar, q_s, image_air))
w_gate = rms_from_spectrum(spectrum(q_ar, q_s, -1.0))
w_gate_bare = rms_from_spectrum(spectrum(q_ar, 0.0, -1.0))
order = -np.expm1(-q_ar**2 / (4 * np.pi * n_don))
w_order = rms_from_spectrum(spectrum(q_ar, q_s), order)
w_order_bare = rms_from_spectrum(spectrum(q_ar, 0.0), order)
dos_change = w_screened * 2 / (gap + 2 * e_top)

# ---------- output ----------
print(f"Band-edge mass {edge_mass} m0, gap {gap:.0f} meV, eps_r {eps_rel:.0f}")
print(f"Well {well:.0f} nm, spacer {spacer:.0f} nm, d {dist:.0f} nm")
print(f"Surface or gate to well centre: {surface:.0f} nm")
print(f"Electrons {n_el*1e14:.1e}, donors {n_don*1e14:.1e} cm^-2")
print(f"Subband edges 1, 2: {subbands[0]:.1f}, {subbands[1]:.1f} meV")
print(f"Fermi level above well edge: {e_top:.1f} meV")
print(f"Fermi energy above subband 1: {e_fermi:.1f} meV")
print(f"Mass at Fermi level: {edge_mass*(1+2*e_top/gap):.4f} m0")
print(f"D: {dos*1e14:.3e} cm^-2/meV")
print(f"k_F: {k_fermi:.4f} nm^-1")
print(f"q_s: {q_s:.4f} nm^-1, 1/q_s: {1/q_s:.1f} nm")
print(f"x = 2 q_s d: {x_ex:.3f}, F(x): {shape(x_ex):.5f}")
print(f"W0: {w0:.2f} meV")
print(f"W screened: {w_screened:.3f} meV")
print(f"W large-x formula (upper bound): {w_bound:.3f} meV")
print("Sample size (um), W unscreened, W screened (meV):")
for length, bare, scr in size_rows:
    print(f"  {length:6.0f}  {bare:7.2f}  {scr:7.4f}")
print(f"Unscreened W^2/W0^2 gained, last decade: {per_decade:.4f}")
print(f"W/E_F: {w_screened/e_fermi:.3f}")
print(f"rms density change D W: {dos*w_screened*1e14:.2e} cm^-2")
print("Monte Carlo variance / theory (no unit):")
print(f"  bare, disc radius {inner:.0f} d: {mc_var[0]/theory_var[0]:.3f}")
print(f"  bare, disc radius {radius:.0f} d: {mc_var[1]/theory_var[1]:.3f}")
print(f"  bare, {radius:.0f} d, fixed number: {mc_var[2]/theory_var[2]:.3f}")
print(f"  screened: {mc_var[3]/theory_var[3]:.3f}")
print("W under changed assumptions (meV):")
print(f"  well thickness: {w_thick:.3f}")
print(f"    mesh shift, 100 to 200 points: {w_thick-w_thick_coarse:.1e}")
print(f"  band-edge mass: {w_edge:.3f}")
print(f"  77 K: {rms_from_dos(dos_77):.3f}, 300 K: {rms_from_dos(dos_300):.3f}")
print(f"    D(T)/D: {dos_77/dos:.3f} at 77 K, {dos_300/dos:.3f} at 300 K")
print(f"  exchange: {w_exchange:.3f} (q_s/(pi k_F) = {exchange:.3f})")
print(f"  layer shift {shift:.2f} nm: {w_shift:.3f}")
print(f"    spacer field: {field*10:.1f} kV/cm")
print(f"  free surface: {w_air:.3f}, metal gate: {w_gate:.3f}")
print(f"  metal gate, no electron screening: {w_gate_bare:.2f}")
print(f"  correlated donors: {w_order:.3f}")
print(f"  correlated donors, no screening: {w_order_bare:.2f}")
print(f"Response beyond 2k_F, relative shift of W: {tail_shift:.1e}")
print(f"Nonparabolic response at q = 1/d over q = 0: {chi_d/chi_0:.5f}")
print(f"Relative change of D over energy W: {dos_change:.4f}")
print("OK")
```

It prints:

```
Band-edge mass 0.014 m0, gap 235 meV, eps_r 17
Well 20 nm, spacer 20 nm, d 30 nm
Surface or gate to well centre: 50 nm
Electrons 3.0e+11, donors 5.0e+11 cm^-2
Subband edges 1, 2: 54.5, 159.9 meV
Fermi level above well edge: 86.6 meV
Fermi energy above subband 1: 32.1 meV
Mass at Fermi level: 0.0243 m0
D: 1.016e+10 cm^-2/meV
k_F: 0.1373 nm^-1
q_s: 0.0541 nm^-1, 1/q_s: 18.5 nm
x = 2 q_s d: 3.243, F(x): 0.04322
W0: 15.01 meV
W screened: 3.121 meV
W large-x formula (upper bound): 4.629 meV
Sample size (um), W unscreened, W screened (meV):
       1    12.94   2.9515
      10    24.84   3.1190
     100    33.60   3.1213
    1000    40.58   3.1213
Unscreened W^2/W0^2 gained, last decade: 2.2992
W/E_F: 0.097
rms density change D W: 3.17e+10 cm^-2
Monte Carlo variance / theory (no unit):
  bare, disc radius 10 d: 1.024
  bare, disc radius 40 d: 1.013
  bare, 40 d, fixed number: 0.994
  screened: 1.030
W under changed assumptions (meV):
  well thickness: 3.332
    mesh shift, 100 to 200 points: 2.1e-05
  band-edge mass: 4.548
  77 K: 3.141, 300 K: 3.840
    D(T)/D: 0.991 at 77 K, 0.744 at 300 K
  exchange: 2.830 (q_s/(pi k_F) = 0.125)
  layer shift 0.39 nm: 3.151
    spacer field: 31.9 kV/cm
  free surface: 3.805, metal gate: 2.010
  metal gate, no electron screening: 6.27
  correlated donors: 0.369
  correlated donors, no screening: 0.99
Response beyond 2k_F, relative shift of W: 3.2e-09
Nonparabolic response at q = 1/d over q = 0: 1.00101
Relative change of D over energy W: 0.0153
OK
```
